## Appendix: Propensity rule for inelastic backscattering in a ballistic atomic chain

### 1. Premises and conventions

Electrons move on an infinite straight chain with spacing $a$, one orbital per atom and nearest-neighbour hopping:

$$H_0=-t\sum_n\big(|n+1\rangle\langle n|+|n\rangle\langle n+1|\big),\qquad \varepsilon(k)=-2t\cos ka,\qquad t>0 .$$

The static chain is uniform, so its reflection amplitude is zero and its transmission is $\mathcal T=1$. The elementary charge is $e>0$, spin gives a factor of two, and $G_0=2e^2/h$. The Fermi wave number satisfies $0<k_Fa\le\pi/2$.

Atoms $1,\dots,N$, with $N\ge2$ and mass $M$, can vibrate; all others are fixed. Bond $n$ joins atoms $n$ and $n+1$. The hopping depends on the bond length $x$ alone, with derivative $t'=dt/dx$ at $x=a$, and the on-site energies do not change. For relative displacements $\Delta_\parallel$ along and $\Delta_\perp$ across the chain,

$$x=\sqrt{(a+\Delta_\parallel)^2+\Delta_\perp^2}=a+\Delta_\parallel+O(\Delta^2).$$

Transverse modes therefore have no linear coupling, and longitudinal modes remain. A longitudinal mode of frequency $\omega$ has real components $\xi_m$ with $\sum_{m=1}^N\xi_m^2=1$ and displacements

$$u_m=\ell\,\xi_m(b+b^\dagger),\qquad \ell=\sqrt{\frac{\hbar}{2M\omega}},\qquad \xi_0=\xi_{N+1}=0 .$$

The coupling is $\mathsf M\,(b+b^\dagger)$, where the matrix $\mathsf M$ has the elements

$$\mathsf M_{n+1,n}=\mathsf M_{n,n+1}=-\delta t_n,\qquad \delta t_n=t'\ell\,(\xi_{n+1}-\xi_n),\qquad n=0,\dots,N .$$

Four further premises are used:

- The electron reservoirs are at zero temperature, with $\mu_L-\mu_R=eV>0$.
- Each mode is kept in its ground state by a bath, so that no quantum is absorbed.
- The current is calculated to second order in $\mathsf M$.
- Both $eV$ and $\hbar\omega$ are small enough that velocities and phases along the vibrating segment may be taken at $k_F$.

The quantity sought, $\Delta G$, is the change of $dI/dV$ as $eV$ rises through $\hbar\omega$.

### 2. Why backscattering alone counts

Right-moving states are filled up to $\mu_L$ and left-moving states up to $\mu_R$. An electron of energy $E$ that emits a quantum needs an empty state at $E-\hbar\omega$. The four possibilities are:

- Right to right: $E<\mu_L$ and $E-\hbar\omega>\mu_L$ contradict each other.
- Left to left: $E<\mu_R$ and $E-\hbar\omega>\mu_R$ contradict each other.
- Left to right: $E<\mu_R$ and $E-\hbar\omega>\mu_L$ contradict each other.
- Right to left: $\mu_R+\hbar\omega<E<\mu_L$ is possible when $eV>\hbar\omega$.

The last process has an energy window of width $eV-\hbar\omega$. Each event turns a transmitted electron into a reflected one and lowers the transferred charge by $e$.

Processes that leave the mode in its ground state add no reflection at this order. Their reflection amplitude starts at second order in $\mathsf M$, because $\langle b+b^\dagger\rangle=0$ in the ground state. There is no static reflection amplitude with which it could interfere, so the corresponding probability starts at fourth order. The second-order loss of forward probability is fixed by conservation of probability and equals the emission probability counted above.

### 3. Backscattering probability

To count states, take a ring of $N_s$ sites and let $N_s\to\infty$. The normalised states have amplitudes $e^{ikna}/\sqrt{N_s}$. Since $d\varepsilon/d(ka)=2t\sin ka$, the density of states per spin and direction is

$$\rho=\frac{N_s}{4\pi t\sin ka}.$$

The spectral function of states filled from the left is $2\pi\rho$ times the projector on the right-moving state. The one filled from the right follows by $k\to-k$. Hence

$$(A_L)_{mn}=\frac{e^{ik(m-n)a}}{2t\sin ka},\qquad (A_R)_{mn}=\frac{e^{-ik(m-n)a}}{2t\sin ka}.$$

Fermi's golden rule gives the emission rate per spin. Its factor $2\pi/\hbar$ multiplies two densities of states, each equal to a spectral function divided by $2\pi$:

$$W=\frac{2\pi}{\hbar}\,\frac{1}{(2\pi)^2}\int_{\mu_R+\hbar\omega}^{\mu_L}\! dE\;\mathrm{Tr}[\mathsf M A_L\mathsf M A_R]=\frac{eV-\hbar\omega}{h}\,P,\qquad P=\mathrm{Tr}[\mathsf M A_L\mathsf M A_R]_{k_F}.$$

For the trace, take the matrix element between the unnormalised waves $e^{ik_Fna}$ and $e^{-ik_Fna}$. Both hopping directions on bond $n$ contribute the same phase:

$$-\sum_{n=0}^N\delta t_n\big(e^{ik_F(n+1)a}e^{ik_Fna}+e^{ik_Fna}e^{ik_F(n+1)a}\big)=-2e^{ik_Fa}\sum_{n=0}^N\delta t_n\,e^{2ik_Fna}.$$

Its squared modulus divided by $(2t\sin k_Fa)^2$ is

$$P=\frac{\big|\sum_n\delta t_n\,e^{2ik_Fna}\big|^2}{(t\sin k_Fa)^2}.$$

With two spins the current changes by $-2eW=-(2e/h)P\,(eV-\hbar\omega)$ above threshold and by zero below it. Differentiation with respect to $V$ gives

$$\boxed{\;\Delta G=-G_0\,\frac{\big|\sum_n\delta t_n\,e^{2ik_Fna}\big|^2}{(t\sin k_Fa)^2}\;}$$

### 4. From bonds to atoms

Collect the terms that contain $\xi_m$. Atom $m$ lengthens bond $m-1$ and shortens bond $m$, so that

$$\sum_{n=0}^N\delta t_n\,e^{2ik_Fna}=t'\ell\sum_{m=1}^N\xi_m\big(e^{2ik_F(m-1)a}-e^{2ik_Fma}\big)=t'\ell\,\big(e^{-2ik_Fa}-1\big)F,\qquad F=\sum_{m=1}^N\xi_m\,e^{2ik_Fma}.$$

Because $|e^{-2ik_Fa}-1|^2=4\sin^2k_Fa$, the sine cancels. With $\ell^2=\hbar/(2M\omega)$,

$$\frac{\Delta G}{G_0}=-\frac{2\hbar\,t'^2}{M\omega t^2}\,|F|^2 .$$

The electrons thus probe the Fourier component of the displacement pattern at wave number $2k_F$.

Let $j$ label the $N$ longitudinal modes. Their vectors form an orthonormal basis, and the vector with components $e^{2ik_Fma}$ has squared norm $N$. Hence

$$\sum_{j=1}^N|F_j|^2=N .$$

### 5. The propensity rule

To obtain explicit modes, let springs $K$ join neighbouring mobile atoms, and let springs of twice this stiffness join the first and the last mobile atom to their fixed neighbours. The equations of motion are those of a uniform spring chain whose pattern is continued by the auxiliary values $-\xi_1$ at site 0 and $-\xi_N$ at site $N+1$. They are solved by

$$\xi_m^{(j)}=\sqrt{\frac{2-\delta_{jN}}{N}}\,\sin\!\big[q_ja\,(m-\tfrac12)\big],\qquad q_j=\frac{\pi j}{Na},\qquad \omega_j=2\sqrt{\frac KM}\,\sin\frac{q_ja}{2},$$

with $j=1,\dots,N$. The frequencies are distinct, so the modes are orthogonal. Writing the sine as two exponentials and summing both geometric series gives

$$|F_j|^2=\frac{2-\delta_{jN}}{4N}\,\big|D(2k_F+q_j)-(-1)^jD(2k_F-q_j)\big|^2,\qquad D(p)=\frac{\sin(Npa/2)}{\sin(pa/2)} .$$

Suppose that $2k_F=q_l$ with $l<N$. Then $D(2k_F-q_l)=D(0)=N$ and $D(2k_F+q_l)=\sin(\pi l)/\sin(\pi l/N)=0$, so $|F_l|^2=N/2$. By the sum rule, all other modes together share the remaining $N/2$, so none of them has a larger overlap than mode $l$. Those with $j-l$ even have zero overlap, because both numerators $\sin[\pi(l\pm j)/2]$ vanish. This is the propensity rule: the overlap $|F_j|^2$, and with it the product $\omega_j|\Delta G_j|$, favours the longitudinal mode with $q=2k_F$.

### 6. Half filling

At half filling $k_Fa=\pi/2$, and the phase factor is $e^{2ik_Fma}=(-1)^m$. The mode $j=N$ has, up to an overall sign,

$$\xi_m=\frac{(-1)^m}{\sqrt N},\qquad \omega\equiv\omega_N=2\sqrt{K/M}.$$

Neighbouring atoms move in opposite directions, so that bonds alternately lengthen and shorten. This mode has $|F_N|^2=N$. Every other mode is orthogonal to it and has $F_j=0$, so the propensity becomes a strict selection within this model:

$$\boxed{\;\frac{\Delta G}{G_0}=-\frac{2N\hbar}{M\omega t^2}\left(\frac{dt}{dx}\right)^2\;}$$

For fixed $K$ the frequency $\omega_N$ does not depend on $N$. The conductance drop is then linear in the number of vibrating atoms.

### 7. Numerical illustration: a model chain with the mass of gold

Consider three to seven vibrating atoms of mass $M=$ 196.97 amu. Half filling and the spring arrangement of Section 5 are assumed. The other assumed parameters are $t=$ 1 eV, $|dt/dx|=$ 0.6 eV/Å and $\hbar\omega=$ 15 meV for the alternating-bond mode.

The zero-point length is $\ell=$ 2.66 pm. Each vibrating atom contributes −0.102 % of $G_0$ to the conductance change. The table follows from the boxed result of Section 6.

| $N$ | $\Delta G/G_0$ (%) |
|---|---|
| 3 | −0.306 |
| 5 | −0.509 |
| 7 | −0.713 |

At threshold the initial and final wave numbers differ in magnitude by about $\hbar\omega/(2ta)$. Over seven spacings this gives a phase of 0.0525 rad, less than a tenth of a radian, in line with the premise that phases may be taken at $k_F$. For this model the step at $V=$ 15.0 mV with seven vibrating atoms is therefore a drop of 0.713 % of $G_0$.